\section*{Why an isolated GaAs donor needs a supercell of millions of atoms}

\section{The decision and a quick estimate}

Suppose that the binding energy of a shallow donor in GaAs is wanted from a supercell calculation. One must decide whether to put the donor in a cell of about a thousand atoms and read off its level, or to use the calculation for the host alone and treat the bound electron by other means. The answer depends on one length, the radius of the donor orbital. If the orbital is wider than the cell, the calculation describes a dense periodic array of donors, and its highest occupied state is not the level of an isolated donor.

I use Rydberg atomic units: lengths are in bohr, energies in Ry, the kinetic energy of a free electron is $-\nabla^2$, and its attraction to a proton is $-2/r$. The inputs are fixed model values chosen to resemble GaAs, whose mass, dielectric constant and lattice constant are about 0.067, 13 and 11 bohr; the further digits only define the model and are not a claim of measured precision. They are a conduction-band mass $m=0.067$ in units of the electron mass, a static dielectric constant $\varepsilon=12.9$, and a cubic lattice constant $a=10.68$ bohr. The cubic cell holds eight atoms.

A donor has one more valence electron than the atom it replaces. When that electron moves far away, it sees a single positive charge, weakened by the polarization of the crystal. The system is a hydrogen atom with mass $m$ and attraction $-2/(\varepsilon r)$. An orbital of radius $R$ costs a kinetic energy of about $1/(mR^2)$ and gains a potential energy of about $2/(\varepsilon R)$. Their sum is
\begin{equation}
E(R)=\frac{1}{mR^2}-\frac{2}{\varepsilon R},\qquad
\frac{dE}{dR}=-\frac{2}{mR^3}+\frac{2}{\varepsilon R^2}=0 .
\end{equation}
Multiplying the second equation by $R^3/2$ gives $R=\varepsilon/m$. Putting this back gives $E=m/\varepsilon^2-2m/\varepsilon^2=-m/\varepsilon^2$. With the numbers,
\begin{align}
a^*&=\frac{\varepsilon}{m}=\frac{12.9}{0.067}=192.5\ \text{bohr}=10.2\ \text{nm},\\
\mathrm{Ry}^*&=\frac{m}{\varepsilon^2}=\frac{0.067}{12.9^2}
=4.03\times10^{-4}\ \text{Ry}=5.5\ \text{meV}.
\end{align}
The light mass and the strong screening both widen the orbital, and both weaken the binding.

A cube of side $a^*$ contains $8(a^*/a)^3\approx4.69\times10^4$ atoms. If neighbouring donors are to stand four radii apart, the cell needs $4^3=64$ such cubes, or about 3.0 million atoms. The choice of four radii is so far a guess. To replace it, one needs a measure of how strongly the periodic images disturb the donor.

\section{From the crystal to a hydrogen atom}

Let the perfect crystal have Bloch states $\phi_{\mathbf k}=V^{-1/2}e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}(\mathbf r)$ in its conduction band, where $V$ is the crystal volume and $|u_{\mathbf k}|^2$ averages to one over a primitive cell. The band has a single isotropic minimum at $\mathbf k=0$, so that near it
\begin{equation}
E(\mathbf k)=E_c+\frac{k^2}{m}.
\end{equation}
Add a potential $U(\mathbf r)$ that changes little across one cell, and expand the bound state as $\psi=\sum_{\mathbf k}c_{\mathbf k}\phi_{\mathbf k}$. The matrix elements of $U$ are
\begin{equation}
\langle\phi_{\mathbf k}|U|\phi_{\mathbf k'}\rangle
=\frac1V\int e^{-i(\mathbf k-\mathbf k')\cdot\mathbf r}\,
u_{\mathbf k}^*u_{\mathbf k'}\,U\,d^3r
\approx\frac1V\int e^{-i(\mathbf k-\mathbf k')\cdot\mathbf r}\,U\,d^3r .
\end{equation}
The approximation replaces the rapidly varying product $u_{\mathbf k}^*u_{\mathbf k'}$ by its cell average. This average is one for $\mathbf k=\mathbf k'$ and stays close to one for the small wave vectors that matter. Between different bands the corresponding average vanishes at equal $\mathbf k$, which is why the other bands have been left out.

Call the last integral, with its factor $1/V$, $U_{\mathbf k-\mathbf k'}$. The Schr\"odinger equation for the coefficients is then
\begin{equation}
\left(E_c+\frac{k^2}{m}\right)c_{\mathbf k}
+\sum_{\mathbf k'}U_{\mathbf k-\mathbf k'}c_{\mathbf k'}=E\,c_{\mathbf k}.
\end{equation}
Define the envelope $F(\mathbf r)=V^{-1/2}\sum_{\mathbf k}c_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$. Multiplication of $c_{\mathbf k}$ by $k^2$ corresponds to $-\nabla^2$ acting on $F$, and the sum over $\mathbf k'$ corresponds to the product $UF$. For the screened donor, $U=-2/(\varepsilon r)$, and
\begin{equation}
\left[-\frac1m\nabla^2-\frac{2}{\varepsilon r}\right]F=(E-E_c)F .
\label{eq:env}
\end{equation}

The replacement of a crystal by a mass was tested on a one-dimensional crystal containing a well much wider than its period. The full crystal binds the electron by 0.04153 Ry. The envelope equation, with the mass taken from the computed band, gives 0.04152 Ry, whereas the free-electron mass gives 0.03812 Ry.

To solve Eq.~\eqref{eq:env}, measure length in a unit $b$, so that $\mathbf r=b\,\mathbf s$ and $\nabla^2=b^{-2}\nabla_s^2$. The operator becomes
\begin{equation}
-\frac{1}{mb^2}\nabla_s^2-\frac{2}{\varepsilon b\,s}.
\end{equation}
It is a multiple of hydrogen's operator if $1/(mb^2)=1/(\varepsilon b)$, which requires $b=\varepsilon/m=a^*$. The common factor is $1/(mb^2)=m/\varepsilon^2=\mathrm{Ry}^*$. From here on, lengths are in $a^*$ and energies in $\mathrm{Ry}^*$, measured from $E_c$:
\begin{equation}
\left(-\nabla^2-\frac2s\right)F=EF,\qquad F=\frac{e^{-s}}{\sqrt\pi},\qquad E=-1 .
\end{equation}
The solution is checked by differentiation. For a spherical function $\nabla^2F=F''+2F'/s$, hence $\nabla^2e^{-s}=(1-2/s)e^{-s}$, and the terms in $1/s$ cancel. The function has no node, so it is the ground state. Its norm is $\int_0^\infty4s^2e^{-2s}ds=4\cdot2/2^3=1$. The radial density $4s^2e^{-2s}$ peaks at $s=1$, so $a^*$ is the most probable distance. The quick estimate therefore had the right factors. A direct radial diagonalization of Eq.~\eqref{eq:env} gives $4.0262\times10^{-4}$ Ry and a peak at 193 bohr.

\subsection*{Is the donor really shallow?}

The wave number $1/a^*$ is 0.0088 of $2\pi/a$, so the envelope does vary slowly. The Coulomb potential, however, does not vary slowly near the donor, and macroscopic screening has no meaning inside one cell. The weight of that region is the contact density times the volume $\Omega=a^3/4$ of a primitive cell:
\begin{equation}
P_\Omega\approx\Omega|F(0)|^2=\frac{\Omega}{\pi a^{*3}}=1.4\times10^{-5},
\end{equation}
with $a^*$ in bohr here. An extra attraction of 1 Ry, spread evenly over that cell, would lower the level to first order by $1.4\times10^{-5}$ Ry. This is about 3\% of the binding energy. First order understates the shift at this depth, because the well draws extra density into the cell. A spherical well of volume $\Omega$ has a radius $r_0=4.2$ bohr and binds an electron of mass $m$ by itself once its depth exceeds $\pi^2/(4mr_0^2)=2.1$ Ry. At 1 Ry, about half of that depth, Eq.~\eqref{eq:env} with the well added gives a shift of about 7\%, and at 1.5 Ry about 25\%. The correction depends on the chemical species of the donor, and it remains small only while the local attraction stays well below this threshold.

If the local attraction is strong enough to bind an electron by itself, it can no longer be treated as a correction at all. The state is then deep: it is confined near the defect, and $a^*$ no longer sets its size. A much smaller supercell may hold such a state, so the atom count found below does not apply to it.

The use of the static dielectric constant is a further assumption. It supposes that the ions, as well as the other electrons, have time to follow the bound electron.

\section{What the periodic images do}

Place one donor at the centre of each cubic supercell of side $L$. The level broadens into a band, because the electron can pass from one donor to the next. In the model used here, the electron sees the attraction $-2/s$ of the donor in its own cell, and all other cells count as neutral. This leaves out the repulsion of an electron by its own density, which an approximate density functional may add.

\subsection*{Band edges as wall conditions}

The potential is periodic and even in $x$, $y$ and $z$. Consider the band state that is even in each coordinate, as the donor ground state is. At the zone centre $\Gamma$ it is also periodic. For a small distance $\delta$ from the face $x=L/2$,
\begin{equation}
\psi(L/2+\delta)=\psi(-L/2+\delta)=\psi(L/2-\delta).
\end{equation}
The first equality is periodicity and the second is evenness. The state is symmetric about the face, so its normal derivative vanishes there. At the zone corner $R$, where $\mathbf k=(\pi/L)(1,1,1)$, a step by $L$ changes the sign:
\begin{equation}
\psi(L/2+\delta)=-\psi(-L/2+\delta)=-\psi(L/2-\delta).
\end{equation}
The state is antisymmetric about the face and vanishes on it. The two levels thus follow from a single cube with two kinds of wall. I define the band width as $W=E_R-E_\Gamma$.

These wall conditions were tested against a periodic grid with Bloch phases at $L=4$. The cube gives $E_\Gamma=-1.397$ and $E_R=-0.540$; the grid gives $-1.393$ and $-0.527$, within the tolerance of 0.05 set by its coarse spacing. On the grid the levels rise in the order $\Gamma$, $X$, $M$, $R$, with $-1.045$ at $X$ and $-0.760$ at $M$.

\subsection*{The width for well-separated donors}

Let $F$ be the isolated orbital with energy $-1$, and $\psi$ the state in the cube with energy $E$. Multiply the equation for $\psi$ by $F$ and that for $F$ by $\psi$, subtract, and integrate over the cube. The potential terms cancel:
\begin{equation}
(E+1)\int F\psi\,d^3s=\int(\psi\nabla^2F-F\nabla^2\psi)\,d^3s
=\oint(\psi\,\partial_nF-F\,\partial_n\psi)\,dA .
\label{eq:green}
\end{equation}
The last step is Green's identity, with $\partial_n$ the outward normal derivative. The cusp at the donor adds nothing, because both functions and their slopes are finite there, and the area of a small sphere around it tends to zero.

For large $L$, $\psi$ differs from $F$ mainly near the walls, so $\int F\psi\,d^3s\approx1$. Let $\xi$ be the outward distance from a face, negative inside the cube. Near the face $F\approx F_w e^{-\xi}$, where $F_w$ is its value on the face. Far from the donor the potential is small, and the equation also has a solution growing as $e^{\xi}$. The wall mixes it in:
\begin{align}
\text{zero value }(R):\quad&\psi\approx F_w(e^{-\xi}-e^{\xi}),
&\partial_n\psi&=-2F_w\approx2\,\partial_nF,\\
\text{zero slope }(\Gamma):\quad&\psi\approx F_w(e^{-\xi}+e^{\xi}),
&\psi&=2F_w .
\end{align}
Each line satisfies its wall condition at $\xi=0$. In Eq.~\eqref{eq:green} the first case leaves $-\oint F\,\partial_n\psi\,dA$ and the second $\oint\psi\,\partial_nF\,dA$. Since $\partial_nF$ is negative,
\begin{equation}
E_R+1\approx S,\qquad E_\Gamma+1\approx-S,\qquad
S=\oint2F|\partial_nF|\,dA .
\end{equation}
Walls that force the state to vanish raise its energy. Walls that let it continue into the next cell with the same sign lower it.

For the integral, put $h=L/2$ and let $\rho$ be the distance from the centre of a face, so that $s^2=h^2+\rho^2$. The normal derivative is $\partial_nF=-(h/s)F$, because $h/s$ is the cosine between the radial direction and the normal. At fixed $h$, $\rho\,d\rho=s\,ds$. Extending the face to an infinite plane,
\begin{align}
S&\approx6\int_0^\infty\frac{2h}{\pi s}e^{-2s}\,2\pi\rho\,d\rho
=24h\int_h^\infty e^{-2s}ds\nonumber\\
&=12h\,e^{-2h}=6L\,e^{-L}.
\end{align}
The added part of the plane has $\rho>h$, hence $s>\sqrt2\,h$. Its share of the integral is less than $e^{-2(\sqrt2-1)h}=e^{-(\sqrt2-1)L}$, which vanishes exponentially for large $L$. The width is
\begin{equation}
W=E_R-E_\Gamma\approx2S\approx12L\,e^{-L}.
\label{eq:w}
\end{equation}
The neglected Coulomb potential at the wall is of order $1/L$. So is the energy of the variation along the face, since $F$ falls off there as $e^{-\rho^2/(2h)}$, over a distance of order $\sqrt h$. Either term alone would give each shift a relative error of order $1/L$, but on the face they cancel. At the centre of a face the growing solution has a squared rate of $1-2/h$ from the potential and $+2/h$ from the curvature along the face, which sum to one. An error of order $1/L$ is therefore an upper estimate, and at large $L$ the error falls faster.

\section{Comparison and atom count}

A variational calculation in the cube, which makes no use of Eq.~\eqref{eq:w}, gives the following widths in $\mathrm{Ry}^*$.
\begin{center}
\begin{tabular}{ccc}
$L/a^*$ & numerical $W$ & $12Le^{-L}$\\
4 & 0.857 & 0.879\\
6 & 0.176 & 0.178\\
8 & 0.032 & 0.032\\
10 & 0.0055 & 0.0054
\end{tabular}
\end{center}
The agreement is better than an error of order $1/L$ suggests. At these sizes the estimate is less accurate for each level separately than for their difference, as $L=4$ shows. The estimate shifts them by $\mp0.440$, while the computed shifts are $-0.397$ at $\Gamma$ and $+0.460$ at $R$. The estimate is too large by 0.043 for one and too small by 0.020 for the other, and in the width these errors partly cancel. At $L=6$, 8 and 10 each shift differs from $6Le^{-L}$ by 6 to 11\%, the estimate being too small at $\Gamma$ and too large at $R$, and in the width the two errors nearly cancel.

How narrow must the band be? A weak demand is that its width should not exceed the binding energy, $W=1$. A more useful one is $W=0.1$. Equation~\eqref{eq:w} can be rearranged as $L=\ln(12L/W)$ and solved by repeated substitution, which gives $L=3.83$ and $L=6.69$. The atom numbers follow from
\begin{equation}
N=8\left(\frac{La^*}{a}\right)^3\approx4.69\times10^4\,L^3 ,
\end{equation}
where $L$ is still in units of $a^*$:
\begin{align}
W=1:&\quad N\approx4.69\times10^4\times3.83^3\approx2.6\ \text{million},\\
W=0.1:&\quad N\approx4.69\times10^4\times6.69^3\approx14\ \text{million}.
\end{align}
The numerical widths give sides of $3.81\,a^*$ (39 nm) and $6.68\,a^*$ (68 nm), and the same atom numbers to the digits shown. The guess of four radii thus corresponds to the weak demand. A tenfold narrower band costs about five times as many atoms, because the width falls nearly exponentially with $L$ while the number of atoms grows as $L^3$.

\subsection*{Band filling and sampling}

Each supercell supplies one donor electron, while the band has room for two per cell because of spin. In a mean-field calculation without spin polarization the band is half filled. The occupied states are then the lower-lying half of its states, spread over a range of energies, and do not represent one sharp donor level.

If $\Gamma$ alone is sampled, the calculation returns the lower band edge. In the present model at $L=4$, with 3.0 million atoms, this edge lies at $-1.397$ instead of $-1$, so the binding energy measured from $E_c$ is 40\% too large relative to the isolated donor. In a real supercell the figure also depends on how the potential is aligned with the host band edge.

Averaging over the zone helps. The eight points whose components are $0$ or $\pi/L$ comprise one $\Gamma$, three $X$, three $M$ and one $R$. The grid levels give
\begin{equation}
\bar E=\frac{-1.393-3(1.045)-3(0.760)-0.527}{8}=-0.92 ,
\end{equation}
which is 8\% from the isolated value. The atom count is therefore tied to its criterion, a donor level resolved as a narrow band. It is not a lower bound for methods that average over the band, extrapolate in $L$, or embed the donor in a larger medium.

\subsection*{The thousand-atom cell}

A supercell of 1000 atoms has a side of only $0.277\,a^*$. Equation~\eqref{eq:w} does not apply, since it assumes $L\gg1$. The opposite limit is simple. For small $L$ the kinetic energy scales as $1/L^2$ and the potential energy as $1/L$, so the kinetic energy dominates. A cube with zero-slope walls then has a constant lowest state with no kinetic energy. With zero-value walls the lowest state is a product of three half-waves, each with wave number $\pi/L$. Hence
\begin{equation}
W\approx\frac{3\pi^2}{L^2}\approx\frac{29.6}{0.277^2}\approx4\times10^2 .
\end{equation}
The band would be hundreds of times wider than the binding energy. In GaAs that is about 2 eV, an energy at which the parabolic band is itself doubtful, so the figure gives the scale and no more. The electron spreads almost evenly through the cell, and its state resembles the bottom of the host conduction band. The 5.5 meV level cannot be read from such a calculation.

The practical choice is to compute the band mass and the dielectric constant of the host and to solve Eq.~\eqref{eq:env} for the donor. The inputs deserve care. Since $a^*=\varepsilon/m$, the atom number at fixed $L$ scales as $(\varepsilon/m)^3$. A functional that gives half the true mass, with the same $\varepsilon$, would halve the binding energy and raise the required number of atoms eightfold. For hosts with several equivalent minima or a strongly anisotropic mass, the single isotropic envelope must first be replaced, and the numbers found here do not carry over.

\section*{Calculated quantities}
\begin{verbatim}
band mass (input): 0.067 electron masses
static dielectric constant (input): 12.9
cubic lattice constant (input): 10.68 bohr
donor binding Ry*: 4.0262e-04 Ry = 5.48 meV
donor Bohr radius a*: 192.5 bohr = 10.19 nm
binding from radial diagonalization: 4.0262e-04 Ry
peak of radial density, same run: 193 bohr
(1/a*) / (2 pi/lattice constant): 0.0088
probability in one primitive cell: 1.36e-05
1D crystal test, band mass: 2.337 electron masses
1D crystal test, binding, full crystal: 0.04153 Ry
1D crystal test, binding, envelope: 0.04152 Ry
1D crystal test, binding, free mass: 0.03812 Ry
L = 4 a*: width 0.8574 Ry*, estimate 0.8792 Ry*
L = 6 a*: width 0.1758 Ry*, estimate 0.1785 Ry*
L = 8 a*: width 0.0324 Ry*, estimate 0.0322 Ry*
L = 10 a*: width 0.0055 Ry*, estimate 0.0054 Ry*
L = 4 a*, level at Gamma (cube): -1.397 Ry*
L = 4 a*, level at R (cube): -0.540 Ry*
L = 4 a*, level at Gamma (periodic grid): -1.393 Ry*
L = 4 a*, level at X (periodic grid): -1.045 Ry*
L = 4 a*, level at M (periodic grid): -0.760 Ry*
L = 4 a*, level at R (periodic grid): -0.527 Ry*
width 1.0 Ry*, side from estimate: 3.83 a*
  atoms from estimate: 2.6 million
  side from numerical width: 3.81 a* = 39 nm
  atoms from numerical width: 2.6 million
width 0.1 Ry*, side from estimate: 6.69 a*
  atoms from estimate: 14.0 million
  side from numerical width: 6.68 a* = 68 nm
  atoms from numerical width: 14.0 million
atoms in a cube of side a*: 46873
side of a 1000-atom supercell: 0.277 a*
\end{verbatim}
